**Zero-phonon weight of displaced harmonic wells**

For two wells of equal angular frequency ω, with minima a distance ΔQ apart in the mass-weighted coordinate, the zero-phonon share of the line strength at zero temperature is exp(-S), with S = ωΔQ²/(2ħ) and a constant transition dipole. The program diagonalizes the wells on a grid and asserts that the squared ground-state overlap follows this law at four displacements. It also asserts the Poisson phonon distribution, the relaxation energy, the midpoint rule for the zero-phonon amplitude, the unequal-frequency and thermal formulas, and the sum over modes for a coupled two-dimensional well. For rough inputs in the regime of a deep acceptor in GaN (40 meV, 0.15 amu^(1/2) nm), the output gives S = 10.77 and a weight of 2.11 × 10⁻⁵. Further lines show how this weight changes with photon-energy weighting, temperature, a softer upper well, anharmonicity, a varying dipole, a second mode and a five per cent change of displacement. At 300 K the one-mode weight rises by a factor of about 102, while the many-mode limit falls to 0.0030 of the zero-temperature value.

## Check in Python

```python
"""
Result under test: two harmonic wells of equal frequency w, displaced by dQ,
have zero-phonon optical weight |<0_lower|0_upper>|^2 = exp(-S) at zero
temperature, with S = w dQ^2 / (2 hbar) and a constant transition dipole.

Symbols
  Q     mass-weighted coordinate, amu^(1/2) nm
  hw    phonon energy hbar*w, meV
  h2    hbar^2 / (amu nm^2), meV
  P[n]  squared overlap of lower-well level n with the upper ground state
Wells are diagonalized on a grid (sinc basis); the resulting overlaps are
compared with the closed formulas. Example inputs are rough values in the
regime of the yellow emission of a deep acceptor in GaN.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.special import iv
from scipy.stats import poisson

meV = 1e-3 * const.e
h2 = const.hbar**2 / (const.atomic_mass * 1e-18) / meV

# Example inputs
hw = 40.0              # meV
dQ = 0.15              # amu^(1/2) nm
zpl_energy = 2600.0    # meV
gallium_mass = 69.72   # amu


def kinetic_matrix(points, step, prefactor):
    """Matrix of -prefactor * d^2/dx^2 in the sinc basis."""
    diff = np.subtract.outer(np.arange(points), np.arange(points))
    safe = np.where(diff == 0, 1, diff)
    sign = np.where(diff % 2 == 0, 1.0, -1.0)
    values = np.where(diff == 0, np.pi**2 / 3, 2 * sign / safe**2)
    return prefactor * values / step**2


Q = np.linspace(-0.55, 0.55, 221)
step = Q[1] - Q[0]
kinetic = kinetic_matrix(len(Q), step, h2 / 2)


def solve(potential):
    return eigh(kinetic + np.diag(potential))


def harmonic(energy, centre):
    return 0.5 * energy**2 / h2 * (Q - centre)**2


def ground_weight(lower_potential, upper_potential):
    lower = solve(lower_potential)[1][:, 0]
    upper = solve(upper_potential)[1][:, 0]
    return (lower @ upper)**2


def huang_rhys(energy, shift):
    return energy * shift**2 / (2 * h2)


S = huang_rhys(hw, dQ)
length = np.sqrt(h2 / hw)
E_low, V_low = solve(harmonic(hw, 0.0))
E_up, V_up = solve(harmonic(hw, dQ))
P_all = (V_low.T @ V_up[:, 0])**2
P = P_all[:41]
n = np.arange(41)
W0 = P[0]

# Ground state is the stated Gaussian
gauss = (np.pi * length**2)**-0.25 * np.exp(-Q**2 / (2 * length**2))
assert np.allclose(np.abs(V_low[:, 0]) / np.sqrt(step), gauss, atol=1e-7)

# Exponential law from weak to strong coupling
for shift in (0.02, 0.06, 0.10, dQ):
    numeric = ground_weight(harmonic(hw, 0.0), harmonic(hw, shift))
    assert np.isclose(numeric, np.exp(-huang_rhys(hw, shift)), rtol=1e-6)

# Phonon distribution, mean phonon number and relaxation energy
assert np.allclose(P, poisson.pmf(n, S), atol=1e-9)
assert np.isclose(n @ P, S, rtol=1e-6)
relaxation = P_all @ (E_low - E_low[0])
assert np.isclose(relaxation, S * hw, rtol=1e-6)
assert np.isclose(relaxation, 0.5 * hw**2 / h2 * dQ**2, rtol=1e-6)

# The zero-phonon amplitude samples the point midway between the minima
g_low, g_up = V_low[:, 0], V_up[:, 0]
midpoint = (g_low @ (Q * g_up)) / (g_low @ g_up)
assert np.isclose(midpoint, dQ / 2, rtol=1e-6)

# Coupled two-dimensional wells (hbar = 1): exponents of normal modes add
hessian = np.array([[1.0, 0.4], [0.4, 2.0]])
shift2 = np.array([1.0, -0.7])
x = np.linspace(-5.8, 5.8, 30)
t1 = kinetic_matrix(len(x), x[1] - x[0], 0.5)
unit = np.eye(len(x))
t2 = np.kron(t1, unit) + np.kron(unit, t1)
X, Y = np.meshgrid(x, x, indexing="ij")


def ground_2d(centre):
    r = np.array([X.ravel() - centre[0], Y.ravel() - centre[1]])
    potential = 0.5 * np.einsum("ip,ij,jp->p", r, hessian, r)
    return eigh(t2 + np.diag(potential), subset_by_index=[0, 0])[1][:, 0]


weight_2d = (ground_2d(-shift2 / 2) @ ground_2d(shift2 / 2))**2
squares, modes = np.linalg.eigh(hessian)
S_2d = np.sum(np.sqrt(squares) * (modes.T @ shift2)**2) / 2
assert np.isclose(weight_2d, np.exp(-S_2d), rtol=1e-5)

# Neglected effect: photon-energy cubed in the emission rate
rates = (zpl_energy - n * hw)**3 * P
photon_share = rates[0] / rates.sum()


# Neglected effect: temperature
def occupation(temperature):
    return 1 / np.expm1(hw * meV / (const.k * temperature))


def thermal_weight(shift, temperature):
    """Sum of all transitions that leave the phonon number unchanged."""
    energies, states = solve(harmonic(hw, shift))
    rel = (energies[:41] - energies[0]) * meV / (const.k * temperature)
    prob = np.exp(-rel)
    prob /= prob.sum()
    diagonal = np.sum(V_low[:, :41] * states[:, :41], axis=0)
    return prob @ diagonal**2


thermal = {}
pieces = 10000
for T in (77.0, 300.0):
    N = occupation(T)
    one_mode = thermal_weight(dQ, T)
    formula = np.exp(-S * (2*N + 1)) * iv(0, 2*S*np.sqrt(N*(N + 1)))
    assert np.isclose(one_mode, formula, rtol=1e-5)
    many_modes = np.exp(-S * (2*N + 1))
    # A finite number of pieces leaves a relative remainder below one percent
    split = thermal_weight(dQ / np.sqrt(pieces), T)**pieces
    assert np.isclose(split, many_modes, rtol=0.01)
    thermal[T] = (N, one_mode / W0, many_modes / W0)

# Neglected effect: softer upper well
hw_soft_upper = 36.0
W_unequal = ground_weight(harmonic(hw, 0.0), harmonic(hw_soft_upper, dQ))
total = hw + hw_soft_upper
product = hw * hw_soft_upper
formula = (2 * np.sqrt(product) / total
           * np.exp(-dQ**2 * product / (h2 * total)))
assert np.isclose(W_unequal, formula, rtol=1e-6)

# Neglected effect: Morse lower well with the same curvature at its minimum
morse_depth = 5000.0
morse_a = hw / np.sqrt(2 * morse_depth * h2)
morse = morse_depth * (1 - np.exp(-morse_a * Q))**2
W_soft_side = ground_weight(morse, harmonic(hw, dQ))
W_steep_side = ground_weight(morse, harmonic(hw, -dQ))

# Neglected effect: dipole changes linearly between the two minima
dipole_change = 0.10
dipole = 1 + dipole_change * (Q - dQ) / dQ
W_dipole = (g_low @ (dipole * g_up))**2 / (g_up @ (dipole**2 * g_up))

# Neglected effect: two modes with the same total dQ^2 and relaxation energy
hw_a, hw_b = 25.0, 70.0
share_a = (hw_b**2 - hw**2) / (hw_b**2 - hw_a**2)
dQ_a, dQ_b = dQ * np.sqrt(share_a), dQ * np.sqrt(1 - share_a)
S_a, S_b = huang_rhys(hw_a, dQ_a), huang_rhys(hw_b, dQ_b)
assert np.isclose(S_a * hw_a + S_b * hw_b, relaxation, rtol=1e-6)
W_two = (ground_weight(harmonic(hw_a, 0.0), harmonic(hw_a, dQ_a))
         * ground_weight(harmonic(hw_b, 0.0), harmonic(hw_b, dQ_b)))
assert np.isclose(W_two, np.exp(-S_a - S_b), rtol=1e-5)
assert S_a + S_b < S

# Sensitivity to a five percent change of displacement
W_more = ground_weight(harmonic(hw, 0.0), harmonic(hw, 1.05 * dQ))
W_less = ground_weight(harmonic(hw, 0.0), harmonic(hw, 0.95 * dQ))

peak = int(np.argmax(P))
neighbour_shift = dQ / np.sqrt(4 * gallium_mass)

print("INPUTS (rough, GaN deep-acceptor regime)")
print(f"phonon energy = {hw:.1f} meV")
print(f"displacement dQ = {dQ:.3f} amu^(1/2) nm")
print(f"zero-phonon photon energy = {zpl_energy/1000:.2f} eV")
print(f"gallium mass = {gallium_mass:.2f} amu")
print("MAIN RESULTS")
print(f"hbar^2/(amu nm^2) = {h2:.5f} meV")
print(f"oscillator length = {length:.5f} amu^(1/2) nm")
print(f"shift of each of 4 Ga neighbours = {neighbour_shift:.5f} nm")
print(f"S = {S:.4f} (no unit)")
print(f"relaxation energy = {relaxation:.2f} meV")
print(f"ground-state overlap = {abs(g_low @ g_up):.5e} (no unit)")
print(f"zero-phonon weight, grid = {W0:.5e} (no unit)")
print(f"zero-phonon weight, exp(-S) = {np.exp(-S):.5e} (no unit)")
print(f"inverse weight = {1/W0:.4e} (no unit)")
print(f"one-phonon weight = {P[1]:.4e} (no unit)")
print(f"most probable phonon number = {peak}")
print(f"weight at that number = {P[peak]:.4f} (no unit)")
print(f"mean photon energy = {(zpl_energy-relaxation)/1000:.3f} eV")
print("TWO-DIMENSIONAL TEST (hbar = 1)")
print(f"sum of mode S = {S_2d:.6f} (no unit)")
print(f"-ln(grid weight) = {-np.log(weight_2d):.6f} (no unit)")
print("NEGLECTED EFFECTS: weight / zero-phonon weight above")
print(f"photon energy cubed: {photon_share/W0:.3f}")
for T, (N, ratio_one, ratio_many) in thermal.items():
    print(f"{T:.0f} K, mean phonon occupation: {N:.5f}")
    print(f"{T:.0f} K, one mode: {ratio_one:.4g}")
    print(f"{T:.0f} K, many-mode limit: {ratio_many:.4g}")
print(f"upper-well phonon energy = {hw_soft_upper:.1f} meV")
print(f"softer upper well: {W_unequal/W0:.3f}")
print(f"Morse depth of lower well = {morse_depth/1000:.1f} eV")
print(f"Morse, upper minimum on soft side: {W_soft_side/W0:.3f}")
print(f"Morse, upper minimum on steep side: {W_steep_side/W0:.3f}")
print(f"dipole drop, upper to lower minimum = {100*dipole_change:.0f} %")
print(f"varying dipole: {W_dipole/W0:.4f}")
print(f"two-mode phonon energies = {hw_a:.1f}, {hw_b:.1f} meV")
print(f"soft-mode share of dQ^2 = {share_a:.4f} (no unit)")
print(f"two-mode S values = {S_a:.4f}, {S_b:.4f} (no unit)")
print(f"two-mode total S = {S_a+S_b:.4f} (no unit)")
print(f"two modes: {W_two/W0:.3f}")
print(f"dQ larger by 5 %: {W_more/W0:.3f}")
print(f"dQ smaller by 5 %: {W_less/W0:.3f}")
print("PASS")
```

Output:

```
INPUTS (rough, GaN deep-acceptor regime)
phonon energy = 40.0 meV
displacement dQ = 0.150 amu^(1/2) nm
zero-phonon photon energy = 2.60 eV
gallium mass = 69.72 amu
MAIN RESULTS
hbar^2/(amu nm^2) = 0.04180 meV
oscillator length = 0.03233 amu^(1/2) nm
shift of each of 4 Ga neighbours = 0.00898 nm
S = 10.7651 (no unit)
relaxation energy = 430.61 meV
ground-state overlap = 4.59599e-03 (no unit)
zero-phonon weight, grid = 2.11232e-05 (no unit)
zero-phonon weight, exp(-S) = 2.11232e-05 (no unit)
inverse weight = 4.7341e+04 (no unit)
one-phonon weight = 2.2739e-04 (no unit)
most probable phonon number = 10
weight at that number = 0.1217 (no unit)
mean photon energy = 2.169 eV
TWO-DIMENSIONAL TEST (hbar = 1)
sum of mode S = 0.719850 (no unit)
-ln(grid weight) = 0.719850 (no unit)
NEGLECTED EFFECTS: weight / zero-phonon weight above
photon energy cubed: 1.703
77 K, mean phonon occupation: 0.00242
77 K, one mode: 1.235
77 K, many-mode limit: 0.9493
300 K, mean phonon occupation: 0.27037
300 K, one mode: 101.6
300 K, many-mode limit: 0.002964
upper-well phonon energy = 36.0 meV
softer upper well: 1.760
Morse depth of lower well = 5.0 eV
Morse, upper minimum on soft side: 1.636
Morse, upper minimum on steep side: 0.622
dipole drop, upper to lower minimum = 10 %
varying dipole: 0.9023
two-mode phonon energies = 25.0, 70.0 meV
soft-mode share of dQ^2 = 0.7719 (no unit)
two-mode S values = 5.1937, 4.2966 (no unit)
two-mode total S = 9.4903 (no unit)
two modes: 3.578
dQ larger by 5 %: 0.332
dQ smaller by 5 %: 2.857
PASS
```
